# Thermal Transpiration Through a Small Hole in Free-Molecular Flow: a numerical check

```python
# Result under test: two vessels of one dilute gas, joined by a small hole in
# free-molecular flow, exchange no net molecules exactly when
#     P_hot / P_cold = sqrt(T_hot / T_cold).
# One-way number flux: J = P / sqrt(2 pi m kT) = n vbar / 4.
# P pressure, n number density, m molecular mass, kT thermal energy,
# vbar mean speed, W transmission probability of a hole of finite thickness.
# Formulas use atomic units (hbar = electron mass = hartree = bohr = 1).
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

rng = np.random.default_rng(12345)
HARTREE = const.physical_constants["Hartree energy"][0]
BOHR = const.physical_constants["Bohr radius"][0]
AU_TIME = const.physical_constants["atomic unit of time"][0]
HARTREE_EV = HARTREE / const.e
MM = 1e-3 / BOHR
TORR = const.torr * BOHR**3 / HARTREE
KELVIN = const.k / HARTREE


def mean_speed(kT, mass):
    return np.sqrt(8 * kT / (np.pi * mass))


def flux_formula(pressure, kT, mass):
    return pressure / np.sqrt(2 * np.pi * mass * kT)


def maxwell_moments(kT, mass):
    """Per unit density: flux, pressure, energy flux, mean speed by quadrature."""
    x, wx = np.polynomial.legendre.leggauss(160)
    c, wc = np.polynomial.legendre.leggauss(30)
    vmax = 12 * np.sqrt(kT / mass)
    v = (0.5 * vmax * (x + 1))[:, None]
    cosine = (0.5 * (c + 1))[None, :]
    weight = (0.5 * vmax * wx)[:, None] * (0.5 * wc)[None, :]
    weight = weight * v**2 * np.exp(-mass * v**2 / (2 * kT))
    norm = 2 * weight.sum()  # both hemispheres
    flux = (weight * v * cosine).sum() / norm
    pressure = 2 * (weight * mass * (v * cosine)**2).sum() / norm
    energy = (weight * v * cosine * mass * v**2 / 2).sum() / norm
    speed = 2 * (weight * v).sum() / norm
    return flux, pressure, energy, speed


def two_box_simulation(kT, window, count=10000, steps=2500, burn=200):
    """Collisionless unit-mass molecules in two unit cubes with diffuse walls.

    A square window joins the cubes. Crossing molecules keep their velocity;
    all others are re-emitted by the wall at the temperature of their cube.
    """
    sigma = np.sqrt(np.array(kT))
    rows = np.arange(count)
    box = rows % 2
    pos = rng.random((count, 3))
    vel = sigma[box][:, None] * rng.standard_normal((count, 3))
    dwell, impulse, crossings, energy = (np.zeros(2) for _ in range(4))
    for step in range(steps):
        upper = vel > 0
        times = (upper - pos) / vel
        axis = times.argmin(axis=1)
        dt = times[rows, axis]
        pos += vel * dt[:, None]
        at_upper = upper[rows, axis]
        pos[rows, axis] = at_upper
        normal_in = np.abs(vel[rows, axis])
        inside = (np.abs(pos[:, 1:] - 0.5) < window / 2).all(axis=1)
        cross = (axis == 0) & (at_upper == (box == 0)) & inside
        new = sigma[box][:, None] * rng.standard_normal((count, 3))
        normal_out = sigma[box] * np.sqrt(2 * rng.exponential(size=count))
        new[rows, axis] = np.where(at_upper, -1, 1) * normal_out
        if step >= burn:
            dwell += np.bincount(box, weights=dt, minlength=2)
            push = (normal_in + normal_out) * ~cross
            impulse += np.bincount(box, weights=push, minlength=2)
            crossings += np.bincount(box[cross], minlength=2)
            kinetic = 0.5 * (vel[cross]**2).sum(axis=1)
            energy += np.bincount(box[cross], weights=kinetic, minlength=2)
        vel = np.where(cross[:, None], vel, new)
        pos[cross, 0] = 1 - pos[cross, 0]
        box = np.where(cross, 1 - box, box)
    return dwell, impulse, crossings, energy


def cosine_directions(count):
    """Unit vectors about the first axis, weighted by the cosine law."""
    u = rng.random(count)
    phi = 2 * np.pi * rng.random(count)
    side = np.sqrt(1 - u)
    return np.sqrt(u), side * np.cos(phi), side * np.sin(phi)


def window_mean_chord(window, count=400000):
    """Mean distance from the window to the first wall of a unit cube."""
    start = np.zeros((count, 3))
    start[:, 1:] = 0.5 + window * (rng.random((count, 2)) - 0.5)
    direction = np.column_stack(cosine_directions(count))
    return (((direction > 0) - start) / direction).min(axis=1).mean()


def trace_hole(length, specular, count=400000):
    """Transmission of a round hole of unit radius by ray tracing."""
    radius = np.sqrt(rng.random(count))
    x, y, z = radius, np.zeros(count), np.zeros(count)
    vz, vx, vy = cosine_directions(count)
    passed = 0
    while x.size:
        a = vx**2 + vy**2
        b = x * vx + y * vy
        c = np.maximum(1 - x**2 - y**2, 0)
        t = (-b + np.sqrt(b**2 + a * c)) / a
        z = z + vz * t
        passed += np.count_nonzero(z >= length)
        keep = (z > 0) & (z < length)
        x, y, z = (x + vx * t)[keep], (y + vy * t)[keep], z[keep]
        vx, vy, vz = vx[keep], vy[keep], vz[keep]
        r = np.hypot(x, y)
        x, y = x / r, y / r
        outward = vx * x + vy * y
        mirror = rng.random(x.size) < specular
        dn, dt, dz = cosine_directions(x.size)
        vx = np.where(mirror, vx - 2 * outward * x, -dn * x - dt * y)
        vy = np.where(mirror, vy - 2 * outward * y, -dn * y + dt * x)
        vz = np.where(mirror, vz, dz)
    return passed / count


def disk_view_factor(length_over_radius):
    q = 2 + length_over_radius**2
    return (q - np.sqrt(q**2 - 4)) / 2


def short_hole_transmission(length_over_radius, specular):
    view = disk_view_factor(length_over_radius)
    return view + (1 - view) * (1 + specular) / 2


# Model gas and idealized heated gauge: chosen round inputs.
mass_u, diameter_A = 30.0, 4.0
T_cold, T_hot, reading_torr = 296.0, 318.0, 1e-4
hole_mm, foil_mm, cavity_mm = 1.0, 0.02, 20.0
mass = mass_u * const.atomic_mass / const.m_e
kTc, kTh = T_cold * KELVIN, T_hot * KELVIN

# Velocity-space quadrature against the flux, pressure and energy laws.
for kT in (kTc, kTh, 4 * kTc):
    flux, pressure, energy, speed = maxwell_moments(kT, mass)
    assert np.isclose(pressure, kT, rtol=1e-9)
    assert np.isclose(speed, mean_speed(kT, mass), rtol=1e-9)
    assert np.isclose(flux, mean_speed(kT, mass) / 4, rtol=1e-9)
    assert np.isclose(flux, flux_formula(pressure, kT, mass), rtol=1e-9)
    assert np.isclose(energy / flux, 2 * kT, rtol=1e-9)

# Zero-flow pressure ratio by root finding on the quadrature fluxes.
cold = maxwell_moments(kTc, mass)
for temperature_ratio in (T_hot / T_cold, 2.0, 4.0):
    hot = maxwell_moments(temperature_ratio * kTc, mass)
    root = brentq(lambda r: cold[0] / cold[1] - r * hot[0] / hot[1], 0.1, 10)
    assert np.isclose(root, np.sqrt(temperature_ratio), rtol=1e-8)
    assert cold[0] / cold[1] > hot[0] / hot[1]  # equal P: cold to hot
    if temperature_ratio == T_hot / T_cold:
        gauge_root = root

# Particle simulation, including the influence of a finite window.
sim_kT, window = (1.0, 4.0), 0.4
dwell, impulse, crossings, energy = two_box_simulation(sim_kT, window)
sim_density = dwell[0] / dwell[1]
sim_pressure = impulse[1] / impulse[0]
sim_energy = energy / crossings
sim_dwell = dwell / crossings
share = window**2 * window_mean_chord(window) / 4
v0, v1 = (mean_speed(kT, 1.0) for kT in sim_kT)
slow = (1 - share) / v0 + share / v1
fast = (1 - share) / v1 + share / v0
ideal_ratio = np.sqrt(sim_kT[1] / sim_kT[0])
# Tolerances cover several sampling errors; the pressure test also allows
# for the few percent of wall hits that come directly from the window.
assert abs(sim_density / (slow / fast) - 1) < 0.012
assert abs(sim_density / ideal_ratio - 1) > 0.02
assert abs(sim_pressure / ideal_ratio - 1) < 0.04
assert np.allclose(sim_energy, 2 * np.array(sim_kT), rtol=0.01)
predicted_dwell = 4 / window**2 * np.array([slow, fast])
assert np.allclose(sim_dwell, predicted_dwell, rtol=0.012)

# Finite thickness of the hole: diffuse and half-specular walls.
aspect = foil_mm / (hole_mm / 2)
traced = [trace_hole(aspect, s) for s in (0.0, 0.5)]
short = [short_hole_transmission(aspect, s) for s in (0.0, 0.5)]
assert np.allclose(traced, short, atol=0.0015)
assert traced[1] - traced[0] > 0.005

# Mean relative speed, the source of sqrt(2) in the mean free path.
first, second = rng.standard_normal((2, 400000, 3))
relative = np.linalg.norm(first - second, axis=1).mean()
relative /= np.linalg.norm(first, axis=1).mean()
assert abs(relative - np.sqrt(2)) < 0.006

# Worked example.
P_hot = reading_torr * TORR
P_cold = P_hot * np.sqrt(kTc / kTh)
J = flux_formula(P_hot, kTh, mass)
J_quadrature = P_cold / kTc * cold[0]
assert np.isclose(J, J_quadrature, rtol=1e-9)
n_hot, n_cold = P_hot / kTh, P_cold / kTc
area = np.pi * (hole_mm * MM / 2)**2
volume = (cavity_mm * MM)**3
transmission = short[0]
view = disk_view_factor(aspect)
one_way = transmission * area * J
heat = one_way * 2 * (kTh - kTc)
tau = 4 * volume / (transmission * area * mean_speed(kTh, mass))
d = diameter_A * 1e-10 / BOHR
path_hot = 1 / (np.sqrt(2) * np.pi * d**2 * n_hot)
path_cold = 1 / (np.sqrt(2) * np.pi * d**2 * n_cold)
limit_torr = reading_torr * path_hot / (hole_mm * MM)
specular_difference = 0.05
surface_shift = specular_difference * (1 - view) / 2 / transmission
thermal_length = np.sqrt(2 * np.pi / (mass * kTc))
speed_SI = BOHR / AU_TIME
flux_unit = MM**2 / AU_TIME
heat_eV = heat * HARTREE_EV / AU_TIME
ratio = P_hot / P_cold
collision_scale = cavity_mm * MM / path_cold
assert hole_mm * MM / path_cold < 0.01 and collision_scale < 0.1
assert surface_shift < 0.1 * (ratio - 1)

print(f"Model molecular mass: {mass_u:.1f} u")
print(f"Model collision diameter: {diameter_A:.1f} angstrom")
print(f"Chamber temperature: {T_cold:.1f} K")
print(f"Gauge temperature: {T_hot:.1f} K")
print(f"Gauge pressure reading: {reading_torr:.4e} Torr")
print(f"Hole diameter: {hole_mm:.2f} mm")
print(f"Foil thickness: {foil_mm:.3f} mm")
print(f"Cubic cavity side: {cavity_mm:.1f} mm")
print(f"Thermal energy, chamber: {kTc * HARTREE_EV:.6f} eV")
print(f"Thermal energy, gauge: {kTh * HARTREE_EV:.6f} eV")
print(f"Mean speed, chamber: {mean_speed(kTc, mass) * speed_SI:.2f} m/s")
print(f"Mean speed, gauge: {mean_speed(kTh, mass) * speed_SI:.2f} m/s")
print(f"Pressure ratio gauge/chamber, formula: {ratio:.6f} (no unit)")
print(f"Pressure ratio gauge/chamber, root: {gauge_root:.6f} (no unit)")
print(f"True chamber pressure: {P_cold / TORR:.5e} Torr")
print(f"True chamber pressure: {P_cold / TORR * const.torr:.5e} Pa")
print(f"Reading excess over chamber pressure: {100 * (ratio - 1):.3f} percent")
print(f"Density ratio gauge/chamber: {n_hot / n_cold:.6f} (no unit)")
print(f"Number density, chamber: {n_cold * MM**3:.4e} per mm^3")
print(f"Number density, gauge: {n_hot * MM**3:.4e} per mm^3")
print(f"One-way flux at balance: {J * flux_unit:.4e} per mm^2 per s")
print(f"Net/cold flux at equal pressures: {100 * (1 - 1 / ratio):.3f} percent")
print(f"Hole area: {area / MM**2:.5f} mm^2")
print(f"View factor of hole ends: {view:.5f} (no unit)")
print(f"Diffuse transmission, short-hole formula: {short[0]:.5f} (no unit)")
print(f"Diffuse transmission, ray tracing: {traced[0]:.5f} (no unit)")
print(f"Half-specular transmission, formula: {short[1]:.5f} (no unit)")
print(f"Half-specular transmission, tracing: {traced[1]:.5f} (no unit)")
print(f"One-way molecular rate: {one_way / AU_TIME:.4e} per s")
print(f"Net energy per exchanged pair: {2 * (kTh - kTc) * HARTREE_EV:.6f} eV")
print(f"Translational heat flow to chamber: {heat_eV:.4e} eV/s")
print(f"Translational heat flow to chamber: {heat_eV * const.e:.4e} W")
print(f"Gauge settling time constant: {tau * AU_TIME:.5f} s")
print(f"Mean free path, chamber: {path_cold / MM:.2f} mm")
print(f"Mean free path, gauge: {path_hot / MM:.2f} mm")
print(f"Hole diameter/chamber path: {hole_mm * MM / path_cold:.5f} (no unit)")
print(f"Heated foil side/chamber path: {collision_scale:.5f} (no unit)")
print(f"Gauge pressure where path = hole diameter: {limit_torr:.5f} Torr")
print(f"Assumed specular-fraction difference: {specular_difference:.3f} (no unit)")
print(f"Resulting pressure-ratio shift: {100 * surface_shift:.4f} percent")
print(f"Hole area/cavity surface: {area / (6 * (cavity_mm * MM)**2):.3e} (no unit)")
print(f"Molecular-volume correction: {2 * np.pi * d**3 * n_cold / 3:.3e} (no unit)")
print(f"Quantum degeneracy: {n_cold * thermal_length**3:.3e} (no unit)")
print(f"Simulation temperature ratio: {sim_kT[1] / sim_kT[0]:.2f} (no unit)")
print(f"Simulation window/cube surface: {window**2 / 6:.5f} (no unit)")
print(f"Small-hole pressure ratio hot/cold: {ideal_ratio:.4f} (no unit)")
print(f"Simulated wall-pressure ratio hot/cold: {sim_pressure:.4f} (no unit)")
print(f"Finite-window density ratio cold/hot: {slow / fast:.4f} (no unit)")
print(f"Simulated density ratio cold/hot: {sim_density:.4f} (no unit)")
print(f"Simulated crossing energy, cold: {sim_energy[0] / sim_kT[0]:.4f} kT")
print(f"Simulated crossing energy, hot: {sim_energy[1] / sim_kT[1]:.4f} kT")
dwell_ratio = sim_dwell / predicted_dwell
print(f"Cold dwell time, simulated/predicted: {dwell_ratio[0]:.4f} (no unit)")
print(f"Hot dwell time, simulated/predicted: {dwell_ratio[1]:.4f} (no unit)")
print(f"Relative/mean speed, sampled: {relative:.4f} (no unit)")
print("all tests passed")
```

Running it gives:

```
Model molecular mass: 30.0 u
Model collision diameter: 4.0 angstrom
Chamber temperature: 296.0 K
Gauge temperature: 318.0 K
Gauge pressure reading: 1.0000e-04 Torr
Hole diameter: 1.00 mm
Foil thickness: 0.020 mm
Cubic cavity side: 20.0 mm
Thermal energy, chamber: 0.025507 eV
Thermal energy, gauge: 0.027403 eV
Mean speed, chamber: 457.06 m/s
Mean speed, gauge: 473.74 m/s
Pressure ratio gauge/chamber, formula: 1.036496 (no unit)
Pressure ratio gauge/chamber, root: 1.036496 (no unit)
True chamber pressure: 9.64789e-05 Torr
True chamber pressure: 1.28628e-02 Pa
Reading excess over chamber pressure: 3.650 percent
Density ratio gauge/chamber: 0.964789 (no unit)
Number density, chamber: 3.1475e+09 per mm^3
Number density, gauge: 3.0366e+09 per mm^3
One-way flux at balance: 3.5964e+14 per mm^2 per s
Net/cold flux at equal pressures: 3.521 percent
Hole area: 0.78540 mm^2
View factor of hole ends: 0.96079 (no unit)
Diffuse transmission, short-hole formula: 0.98040 (no unit)
Diffuse transmission, ray tracing: 0.98017 (no unit)
Half-specular transmission, formula: 0.99020 (no unit)
Half-specular transmission, tracing: 0.99013 (no unit)
One-way molecular rate: 2.7693e+14 per s
Net energy per exchanged pair: 0.003792 eV
Translational heat flow to chamber: 1.0500e+12 eV/s
Translational heat flow to chamber: 1.6823e-07 W
Gauge settling time constant: 0.08772 s
Mean free path, chamber: 446.95 mm
Mean free path, gauge: 463.26 mm
Hole diameter/chamber path: 0.00224 (no unit)
Heated foil side/chamber path: 0.04475 (no unit)
Gauge pressure where path = hole diameter: 0.04633 Torr
Assumed specular-fraction difference: 0.050 (no unit)
Resulting pressure-ratio shift: 0.1000 percent
Hole area/cavity surface: 3.272e-04 (no unit)
Molecular-volume correction: 4.219e-10 (no unit)
Quantum degeneracy: 2.001e-14 (no unit)
Simulation temperature ratio: 4.00 (no unit)
Simulation window/cube surface: 0.02667 (no unit)
Small-hole pressure ratio hot/cold: 2.0000 (no unit)
Simulated wall-pressure ratio hot/cold: 1.9541 (no unit)
Finite-window density ratio cold/hot: 1.9064 (no unit)
Simulated density ratio cold/hot: 1.9075 (no unit)
Simulated crossing energy, cold: 2.0030 kT
Simulated crossing energy, hot: 1.9993 kT
Cold dwell time, simulated/predicted: 1.0027 (no unit)
Hot dwell time, simulated/predicted: 1.0018 (no unit)
Relative/mean speed, sampled: 1.4121 (no unit)
all tests passed
```
